\section*{Centre reflectance of a ten-pair quarter-wave mirror}

\section{Question}

A mirror consists of ten pairs of layers on a thick substrate of index $n_s=3.50$. Each pair has a high-index layer H, $n_H=3.50$, and a low-index layer L, $n_L=2.95$. The order from the air side is HLHL$\ldots$HL, followed by the substrate. Every layer is a quarter of a wavelength thick at the design wavelength $\lambda_0=980$ nm. The indices are real and refer to $\lambda_0$, the interfaces are plane and abrupt, and light arrives from air at normal incidence. Until part (f), no light returns from the back of the substrate.

\begin{enumerate}
\item[(a)] Show how a quarter-wave layer transforms the ratio of magnetic to electric field, and derive the reflectance $R$ at $\lambda_0$ for $N$ pairs.
\item[(b)] Find the layer thicknesses, the reflectance and the transmitted fraction for $N=10$.
\item[(c)] Treat the mirror as a sequence of partially reflecting interfaces. Show that, with the indices and their order fixed, no other choice of layer thicknesses gives a higher reflectance at normal incidence.
\item[(d)] Find the reflectance (i) if L faces air and H touches the substrate, and (ii) if the original mirror is illuminated from a medium of index 3.50 instead of air. (iii) How many pairs in the original order are needed for $R\geq 0.99$ in air?
\item[(e)] The index $n_L$ is uncertain by $0.02$. Estimate the resulting uncertainty of $R$, and compare it with other imperfections of a real mirror.
\item[(f)] The substrate is a transparent wafer, 350 $\mu$m thick, with a polished back face in air. What does a reflectometer read with a narrow laser line, and what with light that covers many interference fringes?
\end{enumerate}

\section{Model answers}

\subsection*{(a) Admittance and reflectance}

Take the time factor $e^{-i\omega t}$, let $z$ run from air into the substrate, and let $k=2\pi/\lambda$ be the vacuum wavenumber. In a layer of index $n$ the electric field obeys $E''=-k^2n^2E$. The magnetic field, in units that make it equal to $E$ for a forward wave in vacuum, is $H=E'/(ik)$. Both fields are tangential to the interfaces and therefore continuous, so the admittance
\begin{equation}
Y=\frac{H}{E}=\frac{E'}{ikE}
\end{equation}
is continuous too. In the substrate only the forward wave $e^{ikn_sz}$ exists, which gives $Y=n_s$.

Inside a layer whose front face is at $z=0$,
\begin{equation}
E=a\,e^{iknz}+b\,e^{-iknz},\qquad
H=n\left(a\,e^{iknz}-b\,e^{-iknz}\right).
\end{equation}
At the front face $E=a+b$ and $H=n(a-b)$. At the back face of a quarter-wave layer $knd=\pi/2$, so the exponentials are $i$ and $-i$, and
\begin{equation}
E=i(a-b),\qquad H=in(a+b).
\end{equation}
The two admittances are therefore
\begin{equation}
Y_{\rm front}=n\,\frac{a-b}{a+b},\qquad
Y_{\rm back}=n\,\frac{a+b}{a-b},\qquad
Y_{\rm front}=\frac{n^2}{Y_{\rm back}} .
\label{eq:quarter}
\end{equation}

A pair is crossed from the back, first L and then H:
\begin{equation}
Y\;\to\;\frac{n_L^2}{Y}\;\to\;\frac{n_H^2}{n_L^2/Y}
=\left(\frac{n_H}{n_L}\right)^2Y .
\label{eq:pair}
\end{equation}
Each pair multiplies the admittance by the same factor. Starting from $n_s$, after $N$ pairs
\begin{equation}
Y=n_s\left(\frac{n_H}{n_L}\right)^{2N}.
\label{eq:Y}
\end{equation}

In air, with incident amplitude 1 and reflected amplitude $r$, the fields at the front face are $E=1+r$ and $H=1-r$. Hence $1-r=Y(1+r)$, and
\begin{equation}
r=\frac{1-Y}{1+Y},\qquad R=r^2=\left(\frac{1-Y}{1+Y}\right)^2 .
\label{eq:R}
\end{equation}
Without absorption the rest is transmitted:
\begin{equation}
T=1-R=\frac{(1+Y)^2-(1-Y)^2}{(1+Y)^2}=\frac{4Y}{(1+Y)^2}.
\label{eq:T}
\end{equation}

Two limits support the result. For $N=0$ it reduces to the bare substrate, $Y=n_s$ and $R=(2.5/4.5)^2=0.309$. For $n_H>n_L$ and large $N$, $T\approx4/Y$, so each further pair reduces the transmitted fraction by about the factor $(n_L/n_H)^2$.

\subsection*{(b) Numbers for ten pairs}

The thicknesses are
\begin{equation}
d_H=\frac{980}{4\times3.50}=70.0\ \text{nm},\qquad
d_L=\frac{980}{4\times2.95}=83.1\ \text{nm},
\end{equation}
and the whole stack is 1530.5 nm thick. The first L changes the admittance from $3.50$ to $2.95^2/3.50=2.486$, and the first H raises it to $3.50^2/2.486=4.927$. After all ten pairs,
\begin{equation}
\frac{n_H}{n_L}=1.18644,\qquad
\left(\frac{n_H}{n_L}\right)^{20}=30.544,\qquad
Y=3.50\times30.544=106.90 .
\end{equation}
Equations (\ref{eq:R}) and (\ref{eq:T}) then give
\begin{equation}
r=-\frac{105.90}{107.90}=-0.9815,\qquad R=0.963,\qquad T=0.037 .
\end{equation}
The minus sign means that the reflected electric field nearly cancels the incident one at the surface: the total field there is $1+r=0.0185$ of the incident amplitude.

Two calculations that do not use (\ref{eq:Y}) agree with this. Numerical integration of the wave equation through the twenty layers gives $Y=106.903$. Solving for all wave amplitudes together, with the continuity conditions imposed at each interface, gives $R=0.96327$. Both values appear in the numerical output.

\subsection*{(c) Interfering reflections}

Let $\rho=(n_1-n_2)/(n_1+n_2)$ be the reflection coefficient of a single interface between media 1 and 2. Let $\Gamma$ be the ratio of backward to forward amplitude just behind it, caused by everything deeper in the stack. Continuity of $Y$ requires
\begin{equation}
n_1\frac{1-r}{1+r}=n_2\frac{1-\Gamma}{1+\Gamma}.
\end{equation}
Solving for $r$ gives
\begin{equation}
r=\frac{n_1(1+\Gamma)-n_2(1-\Gamma)}{n_1(1+\Gamma)+n_2(1-\Gamma)}
=\frac{\rho+\Gamma}{1+\rho\,\Gamma},
\label{eq:compose}
\end{equation}
where the last step divides numerator and denominator by $n_1+n_2$. If medium 2 has thickness $d$, then $\Gamma=e^{2ikn_2d}\,r_{\rm next}$, with $r_{\rm next}$ the coefficient at its far face. The thickness changes the phase of $\Gamma$ but not its magnitude $g=|\Gamma|$.

From (\ref{eq:compose}), with $\rho$ real,
\begin{equation}
1-|r|^2=\frac{|1+\rho\Gamma|^2-|\rho+\Gamma|^2}{|1+\rho\Gamma|^2}
=\frac{(1-\rho^2)(1-g^2)}{|1+\rho\Gamma|^2},
\label{eq:loss}
\end{equation}
because the cross terms $2\rho\,{\rm Re}\,\Gamma$ cancel in the numerator. The denominator is at most $(1+|\rho|g)^2$, and
\begin{equation}
(1+|\rho|g)^2-(1-\rho^2)(1-g^2)=(|\rho|+g)^2 .
\end{equation}
Therefore
\begin{equation}
|r|\leq\frac{|\rho|+g}{1+|\rho|g},
\label{eq:bound}
\end{equation}
with equality when $\rho\Gamma$ is real and positive. The right-hand side increases with $g$, since its derivative is $(1-\rho^2)/(1+|\rho|g)^2>0$. The bound can thus be applied interface by interface, from the substrate outwards, and the largest possible $|r|$ results if equality holds at each step.

The quarter-wave mirror satisfies this condition. The coefficient $\rho$ is negative at air--H, positive at H--L, negative at L--H, and so on, ending with a negative value at L--substrate. A quarter-wave layer gives $e^{2iknd}=-1$. If $r_{\rm next}$ has the sign of its own interface, then $\Gamma=-r_{\rm next}$ has the sign of the interface in front of it, and the sum again has that sign. The argument starts at the substrate and runs through all 21 interfaces, so the quarter-wave thicknesses reach the maximum. Changing the wavelength at fixed indices only changes the phases, so $\lambda_0$ is also a maximum of the spectrum in that approximation. At 960 and 1000 nm, with the indices held fixed, $R$ is 0.957 and 0.958.

Equality in (\ref{eq:bound}) is the addition law of the hyperbolic tangent, so $|r|=\tanh\sum_j{\rm artanh}|\rho_j|$. For an index ratio $x>1$,
\begin{equation}
{\rm artanh}\,\frac{x-1}{x+1}=\tfrac12\ln x .
\end{equation}
The air face has $x=n_H$. The other 20 interfaces have $x=n_H/n_L$, since here $n_s=n_H$. The sum is
\begin{equation}
\tfrac12\ln n_H+20\times\tfrac12\ln\frac{n_H}{n_L}=\tfrac12\ln Y=2.336,
\end{equation}
and $\tanh(\frac12\ln Y)=(Y-1)/(Y+1)$ reproduces part (b). The individual coefficients are 0.556 at the air face and 0.0853 at each inner interface. Their plain sum exceeds 1, so multiple reflections cannot be left out.

\subsection*{(d) Reversed order, another medium, more pairs}

(i) With H next to the substrate and L facing air, the roles of the layers in (\ref{eq:pair}) are exchanged:
\begin{equation}
Y=n_s\left(\frac{n_L}{n_H}\right)^{20}=\frac{3.50}{30.544}=0.1146,\qquad
R=\left(\frac{0.8854}{1.1146}\right)^2=0.631 .
\end{equation}
The same materials transmit ten times as much light. The reflection at the air face now opposes those from inside: air--L and the next interface, L--H, both have negative $\rho$, and the quarter-wave layer between them reverses the sign of the returning wave.

(ii) In an incident medium of index $n_i$ the front-face fields are $E=1+r$ and $H=n_i(1-r)$, so $Y$ in (\ref{eq:R}) is replaced by $Y/n_i$:
\begin{equation}
\frac{Y}{n_i}=\frac{106.90}{3.50}=30.54,\qquad
R=\left(\frac{29.54}{31.54}\right)^2=0.877 .
\end{equation}
The strong reflection at the air face is lost. A reflectance measured in air is therefore not the one that applies once semiconductor replaces the air, as for the bottom mirror of a cavity. If the air stays and the light comes from the substrate side, as for a top mirror, the reflectance is still 0.963: a lossless stack transmits the same fraction in both directions.

(iii) For $Y>1$, $\sqrt R=(Y-1)/(Y+1)$, which gives
\begin{equation}
Y=\frac{1+\sqrt R}{1-\sqrt R}=398.0\quad\text{for }R=0.99 .
\end{equation}
Taking the logarithm of (\ref{eq:Y}),
\begin{equation}
N\geq\frac{\ln(398.0/3.50)}{2\ln1.18644}=13.84,
\end{equation}
so 14 pairs are needed. Thirteen pairs give $R=0.9867$ and fourteen give $0.9905$.

\subsection*{(e) Index error and other imperfections}

Part (c) showed that $R$ is at a maximum with respect to the phase thicknesses, so small phase errors have no first-order effect. An index error still acts in first order through the interface reflections, that is, through $Y$ in (\ref{eq:Y}). From $\ln T=\ln4+\ln Y-2\ln(1+Y)$,
\begin{equation}
\frac{dT}{T}=\left(1-\frac{2Y}{1+Y}\right)\frac{dY}{Y}
=-\frac{Y-1}{Y+1}\,\frac{dY}{Y},\qquad
\frac{dY}{Y}=-20\,\frac{dn_L}{n_L}.
\end{equation}
For $dn_L=0.02$, $dY/Y=-0.136$ and $dT=0.0367\times0.981\times0.136=0.0049$. The uncertainty of $R$ is thus about $\pm0.005$. Full calculations with the layer thicknesses held at their nominal values give $R=0.958$ for $n_L=2.97$ and $0.968$ for $n_L=2.93$.

The indices and wavelength correspond roughly to GaAs and AlAs near 980 nm, a combination used in mirrors of surface-emitting lasers. The table gives the computed change of $R$ at 980 nm for each imperfection separately. The sizes of the imperfections are chosen or rough values. The warming uses $dn/dT=3.0\times10^{-4}$ and $1.5\times10^{-4}$ per K for H and L, and the substrate follows H.

\begin{center}
\begin{tabular}{lr}
Imperfection & $10^3\,\Delta R$\\
\hline
$n_L$ higher by 0.02 & $-5.4$\\
$n_L$ lower by 0.02 & $+4.5$\\
all layers 1\% too thick & $-1.3$\\
independent 1\% rms errors, mean & $-0.2$\\
warming by 50 K & $+1.2$\\
absorption 10 cm$^{-1}$ in H & $-0.1$\\
surface oxide, 2 nm, index 1.9 & $-0.02$\\
incidence at $10^\circ$, $s$ polarization & $+0.8$\\
incidence at $10^\circ$, $p$ polarization & $-0.9$
\end{tabular}
\end{center}

For the sizes chosen, the index error matters most. The effect of a common thickness error grows roughly as its square and reaches $-5.3\times10^{-3}$ at 2\%, as large as the index effect. An error of $\pm0.02$ in $n_H$ and the substrate, not listed, would shift $R$ by $+4.0\times10^{-3}$ and $-4.7\times10^{-3}$. With $n_L$ known to 0.02 and the other indices taken as exact, the mirror deserves the statement $R=0.963\pm0.005$; further digits describe the model. Graded interfaces and roughness are not included in the table.

\subsection*{(f) Light from the back face}

The reflection coefficient at the back face, seen from inside, is $\rho_b=(3.50-1)/(3.50+1)=0.556$, so $R_b=\rho_b^2=0.309$. Just behind the mirror the backward wave has relative amplitude $\Gamma=\rho_be^{i\theta}$, where $\theta=2kn_sd$ and $d$ is the wafer thickness. The admittance there is $n_s(1-\Gamma)/(1+\Gamma)$ instead of $n_s$. By (\ref{eq:pair}), which holds for complex $Y$ as well, the admittance at the air face becomes $Y(1-\Gamma)/(1+\Gamma)$, with $Y=106.90$ as before. Inserted in (\ref{eq:R}), this gives
\begin{equation}
r_{\rm tot}=\frac{(1+\Gamma)-Y(1-\Gamma)}{(1+\Gamma)+Y(1-\Gamma)}
=\frac{r+\Gamma}{1+r\,\Gamma},
\end{equation}
after division by $1+Y$. This has the form of (\ref{eq:compose}), so (\ref{eq:loss}) applies:
\begin{equation}
1-R_{\rm tot}=\frac{(1-R)(1-R_b)}{|1+r\rho_be^{i\theta}|^2}.
\label{eq:fringe}
\end{equation}

\emph{Narrow line.} Since $r<0$, the denominator is smallest for $e^{i\theta}=1$ and largest for $e^{i\theta}=-1$. In the first case the wafer is a whole number of half-waves thick, the mirror sees $Y=1$ behind it, and the front admittance is $30.54$. In the second the mirror sees $n_s^2$, and the front admittance is $12.25\times30.54=374.2$. The reflectances are
\begin{equation}
R_{\min}=0.877,\qquad R_{\max}=0.989 .
\end{equation}
One fringe corresponds to a change of $2\pi$ in $\theta=4\pi n_sd/\lambda$. With the index held fixed, and with the slow variation of the mirror's own phase neglected,
\begin{equation}
\Delta\lambda\approx\frac{\lambda_0^2}{2n_sd}
=\frac{980^2}{2\times3.50\times350\,000}\ \text{nm}=0.392\ \text{nm}.
\end{equation}
A spectrum of the complete structure between 979 and 981 nm, computed with the same fixed indices, shows the same period. In a real semiconductor wafer the index falls with increasing wavelength. The period is then set by the group index $n_s-\lambda\,dn_s/d\lambda$ in place of $n_s$; this is larger, so the fringes lie closer together. A laser line much narrower than the fringe period reads some value between the two extremes, depending on its wavelength and on the wafer thickness. The full swing needs a collimated beam and parallel faces. A thickness variation of $\lambda_0/(2n_s)=140$ nm across the spot, or a beam converging with a half-angle of about 0.1 rad, spans a whole fringe and brings the reading close to the average derived below. The back face transmits most of the light that reaches it, yet the swing is far larger than any entry in the table, because amplitudes add rather than powers.

\emph{Many fringes.} Averaging (\ref{eq:fringe}) over $\theta$ requires the mean of $1/|1+xe^{i\theta}|^2$ with $x=r\rho_b$. Expanding $1/(1+xe^{i\theta})=\sum_m(-x)^me^{im\theta}$ and multiplying by the complex conjugate, only equal powers survive the average. The mean is $\sum_mx^{2m}=1/(1-x^2)$, and
\begin{equation}
1-\overline{R}_{\rm tot}=\frac{(1-R)(1-R_b)}{1-RR_b}
=\frac{0.0367\times0.691}{1-0.297}=0.0361 .
\end{equation}
The reading is $0.964$, which is $0.0006$ above the mirror's own reflectance. Adding the powers of the successive reflections gives the same result:
\begin{equation}
R+\frac{(1-R)^2R_b}{1-RR_b}
=1-\frac{(1-R)(1-R_b)}{1-RR_b}.
\end{equation}

A reflectometer should therefore read about $0.963$ at 980 nm if the back face returns no light, for instance because the wafer absorbs strongly or its back is roughened or coated against reflection. Weak absorption only reduces the fringes. It should read nearly the same from a polished transparent wafer if its bandwidth covers many fringes but stays narrow compared with the width of the mirror's reflectance maximum. With the indices held fixed, $R$ falls by $0.005$ to $0.006$ at 20 nm from the centre; dispersion in a real mirror changes these values. With a narrow line, a collimated beam and a polished transparent wafer whose faces are parallel across the spot, a single reading does not determine the reflectance of the mirror.

\section*{Computed results}
\begin{verbatim}
indices high, low, substrate: 3.50, 2.95, 3.50
pairs: 10; design wavelength: 980 nm
thickness high, low: 70.00, 83.05 nm
total stack thickness: 1530.5 nm
index ratio: 1.186441
index ratio to the power 20: 30.544
admittance after first L: 2.4864
admittance after first pair: 4.9267
admittance Y at air face, formula: 106.903
admittance Y, wave equation: 106.903
amplitude reflection r: -0.98146
R, formula: 0.96327
R, wave equation: 0.96327
R, all amplitudes: 0.96327
T, all amplitudes: 0.03673
|r| air-H interface: 0.55556
|r| H-L interface: 0.08527
sum of artanh |r_j|: 2.33596
R at 960 nm, fixed indices: 0.95744
R at 1000 nm, fixed indices: 0.95794
bare substrate R: 0.30864
low index facing air: Y = 0.11459, R = 0.63104
incidence from index 3.50: R = 0.87721
target R 0.99: Y needed 398.00
pairs needed: 13.84, rounded up 14
R with 13 pairs: 0.98667
R with 14 pairs: 0.99052
n_low + 0.02: R = 0.95791
n_low - 0.02: R = 0.96775
all layers 1% thick: R = 0.96202
random 1% rms: mean R = 0.96312
dn/dT high, low: 3.0e-04, 1.5e-04 per K
warmer by 50 K: R = 0.96451
absorption in H layers: 10 cm^-1
kappa: 7.80e-05; absorbed fraction: 1.34e-04
R with absorption: 0.96315
oxide 2 nm, index 1.9: R = 0.96326
angle 10 deg: R_s = 0.96411, R_p = 0.96237
back face, broad-band light: R = 0.96387
back face, narrow line: R from 0.87721 to 0.98937
wafer 350 um: fringe period 0.392 nm
fringe period found in scan: 0.392 nm
\end{verbatim}
